# Heat capacity of a quartic ferroelectric at T0 under bias

## Problem

A uniform uniaxial ferroelectric has polarization $P$ along its polar axis and feels a macroscopic field $E$ along the same axis. Its potential density is

$$G(P;T,E)=\tfrac12 a\,t\,P^2+\tfrac14 bP^4-EP,\qquad t=T-T_0,$$

with $a>0$ and $b>0$ independent of temperature. The equilibrium polarization is the global minimiser of $G$, and $G_{\min}(T,E)$ is the value there. Stress is held fixed, so $a$ and $b$ are the constant-stress coefficients. The excess heat capacity per volume, at fixed field, is

$$C=-T\left(\frac{\partial^2 G_{\min}}{\partial T^2}\right)_E .$$

"Excess" means that the contribution of all other degrees of freedom is left out.

(a) Find the jump $\Delta C$ at $T_0$ for $E=0$.

(b) Find $C(T_0)$ for $E\neq0$, and its ratio to $\Delta C$.

(c) Decide whether curves $C(T)$ for two different nonzero values of $|E|$ meet at $T_0$, whether they cross there, and whether they meet anywhere else.

(d) Evaluate the results for an electroded plate with $T_0=890$ K, Curie constant $1.5\times10^5$ K, and zero-field polarization 50 µC/cm² at 300 K, under fields of 0.001, 0.003 and 0.01 MV/cm.

The algebra uses atomic units for energy, length and charge, with temperature in kelvin.

## Hints

1. $G$ is stationary in $P$ at equilibrium. The first temperature derivative of $G_{\min}$ therefore needs no knowledge of $dP/dT$; the second one does.
2. Get $dP/dT$ by differentiating the equation of state, not by solving the cubic.
3. In (b), set $t=0$ before anything else. In (a), keep $t\neq0$ until the end.
4. For (c), measure $P$ in units of its value at $T_0$. One variable then carries both temperature and field.

## Solution

### The heat capacity at any temperature and field

Since $G(P;T,-E)=G(-P;T,E)$, the heat capacity depends on $|E|$, and it is enough to take $E>0$. For any $P>0$, $G(-P)-G(P)=2EP>0$, so the minimiser is not negative. It is not zero either, because $\partial G/\partial P=-E<0$ at $P=0$. Hence $P>0$, and stationarity gives

$$a t P+bP^3=E. \tag{1}$$

The curvature of $G$ at the minimum is

$$r=\frac{\partial^2G}{\partial P^2}=at+3bP^2=\frac EP+2bP^2>0, \tag{2}$$

where the second form uses (1) divided by $P$. Every positive root of (1) thus has positive curvature. Two such roots would need a maximum between them, so there is one positive root, and it varies smoothly with $T$ through $T_0$.

The entropy is

$$S=-\frac{dG_{\min}}{dT}=-\frac{\partial G}{\partial T}-\frac{\partial G}{\partial P}\frac{dP}{dT}=-\tfrac12aP^2,$$

because $\partial G/\partial P=0$. It is negative, since polar order lowers the entropy. Then

$$C=T\frac{dS}{dT}=-TaP\,\frac{dP}{dT}.$$

Differentiating (1) at fixed $E$ gives $aP+(at+3bP^2)\,dP/dT=0$, so

$$\frac{dP}{dT}=-\frac{aP}{r},\qquad C=\frac{Ta^2P^2}{at+3bP^2}. \tag{3}$$

The fixed field matters here. If $P$ were clamped instead, $S=-aP^2/2$ would not change with temperature and the excess heat capacity would vanish.

### (a) The zero-field jump

For $E=0$ and $t>0$ the minimum is at $P=0$, so $G_{\min}=0$ and $C=0$. For $t<0$ the minimum has $P^2=-at/b$, that is, $at=-bP^2$. The denominator in (3) becomes $-bP^2+3bP^2=2bP^2$, and

$$C=\frac{Ta^2}{2b}\quad(t<0),\qquad \Delta C=\frac{T_0a^2}{2b}. \tag{4}$$

These are one-sided limits. At $T_0$ itself $G_{\min}$ has different second derivatives from the two sides, so the zero-field heat capacity has no value there.

### (b) The value at $T_0$ under bias

At $t=0$ equation (1) reads $bP^3=E$, so $P=(E/b)^{1/3}\neq0$. The denominator of (3) is now $3bP^2$. The factor $P^2$ cancels, and the field goes with it:

$$C(T_0)=\frac{T_0a^2P^2}{3bP^2}=\frac{T_0a^2}{3b}=\frac23\,\Delta C. \tag{5}$$

The numerator has the same form $a^2P^2$ in both cases; what differs is the stiffness at a given $P$. On the zero-field ordered branch the negative quadratic term removes one of the three units of $bP^2$ supplied by the quartic term. At $T_0$ the quadratic term is absent and all three remain. At equal $P$, the stiffer polarization responds less to temperature, by the factor $2/3$.

A numerical second derivative of the minimised potential, taken with the parameters of (d) at eleven fields from $10^{-11}$ to $0.1$ MV/cm, gives a ratio of 0.666667 throughout.

### (c) Where the biased curves meet

Let $P=(E/b)^{1/3}p$ and define the temperature width

$$W=\frac{b^{1/3}E^{2/3}}{a},\qquad x=\frac tW .$$

Dividing (1) by $E$ turns its first term into $at(E/b)^{1/3}p/E=xp$ and its second into $p^3$. So

$$xp+p^3=1. \tag{6}$$

In (3), $P^2=(E/b)^{2/3}p^2$ and $at+3bP^2=b^{1/3}E^{2/3}(x+3p^2)$. The ratio of prefactors is $1/b$, and (6) gives $x=1/p-p^2$. Therefore

$$\frac CT=\frac{a^2}{b}\,\frac{p^2}{x+3p^2}=\frac{a^2}{b}\,\frac{p^2}{1/p+2p^2}=\frac{a^2}{b}\,\frac{p^3}{1+2p^3}. \tag{7}$$

The last fraction rises strictly with $p$: its derivative is $3p^2/(1+2p^3)^2$. In turn $p$ falls strictly with $x$, because (6) gives

$$\frac{dp}{dx}=-\frac{p}{x+3p^2}=-\frac{p}{1/p+2p^2}<0 .$$

So $C/T$ is a strictly decreasing function of $x$. At a given temperature $T>0$ with $t\neq0$, two different nonzero $|E|$ have different $W$, hence different $x$, hence different $C$. At $t=0$ both have $x=0$. The curves meet at $T_0$ and nowhere else.

They also cross. A stronger field has a larger $W$ and brings $x$ closer to zero. Below $T_0$ this raises $x$ and lowers $C$; above $T_0$ it lowers $x$ and raises $C$. The order of the curves is reversed at $T_0$.

The slope shows how sharply they cross. At $x=0$, $p=1$, so the fraction in (7) has derivative $\tfrac13$ with respect to $p$, while $dp/dx=-\tfrac13$. With $dx/dT=1/W$,

$$\frac{d(C/T)}{dT}\bigg|_{T_0}=-\frac{a^2}{9bW},\qquad \frac1C\frac{dC}{dT}\bigg|_{T_0}=\frac1{T_0}-\frac1{3W}. \tag{8}$$

The second relation follows from the first on dividing by $C/T=a^2/(3b)$ and adding the logarithmic derivative of the factor $T$.

Two limits connect these curves with the zero-field one. Far below $T_0$, $p$ is large and the fraction in (7) tends to $\tfrac12$ from below, which recovers (4). Far above $T_0$, $p\approx1/x$ and the fraction tends to $x^{-3}$, so

$$C\approx \frac{Ta^2}{b}\,\frac{W^3}{t^3}=\frac{TE^2}{a\,t^3}.$$

Here $b$ has dropped out, as it must when the polarization is linear in the field.

As $E\to0$ at fixed $t\neq0$, $|x|\to\infty$ and the biased curve approaches the zero-field one. At $t=0$, $x$ stays at zero and the limit is $\tfrac23\Delta C$, not the midpoint $\tfrac12\Delta C$. The rounded region shrinks as $E^{2/3}$ while its value at $T_0$ stays put.

### (d) Numbers for the plate

Above $T_0$ the small-field susceptibility is $P/E=1/(at)$. In atomic units its contribution to the relative permittivity is $4\pi/(at)$, so $a=4\pi$ divided by the Curie constant. In practical units, $a=7.529\times10^{-5}$ (MV/cm)/(µC/cm²)/K. The polarization at 300 K, 590 K below $T_0$, then fixes

$$b=\frac{7.529\times10^{-5}\times590}{50^2}=1.777\times10^{-5}\ \frac{\text{MV/cm}}{(\text{µC/cm}^2)^3}.$$

One MV/cm times one µC/cm² is 1 J/cm³, so

$$\Delta C=\frac{890\,(7.529\times10^{-5})^2}{2\times1.777\times10^{-5}}=0.142\ \text{J/(K cm}^3),$$

or 0.886 meV/(K nm³). Two-thirds of it is 0.0946 J/(K cm³), or 0.591 meV/(K nm³).

At 0.01 MV/cm the polarization at $T_0$ is $(0.01/1.777\times10^{-5})^{1/3}=8.26$ µC/cm². Since $W=bP^2/a$ with this $P$, the width is 16.1 K. The fields 0.001 and 0.003 MV/cm give 3.83 and 5.53 µC/cm², with widths of 3.47 and 7.21 K.

The heat capacities in meV/(K nm³) are:

| $t$ (K) | $E=0$ | 0.001 MV/cm | 0.003 MV/cm | 0.01 MV/cm |
|---:|---:|---:|---:|---:|
| −20 | 0.866 | 0.839 | 0.800 | 0.733 |
| −5 | 0.881 | 0.759 | 0.694 | 0.642 |
| 0 | – | 0.591 | 0.591 | 0.591 |
| 5 | 0 | 0.238 | 0.429 | 0.526 |
| 20 | 0 | 0.009 | 0.069 | 0.289 |

The order of the three biased columns reverses between the rows above and below $t=0$. By (8), the relative slope at the crossing is −9.5 %/K for the weakest field and −2.0 %/K for the strongest. To linear order, placing $T_0$ wrongly by 1 K thus changes the value read there by 9.5 % at 0.001 MV/cm, but by 2.0 % at 0.01 MV/cm.

These parameters are rough values in the regime of lithium tantalate, a uniaxial ferroelectric with a continuous transition. Using one constant $b$ from 300 K to 890 K is a strong simplification. At 300 K the model gives a permittivity of 128 and a pyroelectric coefficient of 424 µC/(m² K), whereas handbook values for lithium tantalate are about 43 and about 200 µC/(m² K). The real polarization saturates faster than the model's, so $b$ near $T_0$, and with it $\Delta C$ and $W$, are not fixed by this fit. The numbers illustrate the model and do not predict the crystal. Two practical matters stand between the model and a measurement.

- The excess sits on a lattice background. With five atoms per formula unit, a rough volume of 0.053 nm³ per unit and the classical $3k_B$ per atom, the background is 3.91 J/(K cm³), and $\Delta C$ is 3.6 % of it.
- The hot crystal conducts. For an assumed conductivity of $10^{-6}$ S/cm, a field of 0.01 MV/cm dissipates $10^{-6}\times(10^4)^2=100$ W/cm³. Without heat loss this warms the plate at $100/3.91\approx26$ K/s. At 0.001 MV/cm the rate is 0.26 K/s.

A strong field makes the crossing tolerant of temperature errors but heats the sample; a weak field does the reverse. At this conductivity, the strongest field would call for short pulses or efficient heat removal.

## Variation 1: a sextic term and a drifting quartic coefficient

*Add $\tfrac16cP^6$ with $c>0$, and let the quartic coefficient be $b+b't$. Does the common point survive?*

The equation of state becomes $atP+(b+b't)P^3+cP^5=E$, and the entropy becomes $S=-\tfrac12aP^2-\tfrac14b'P^4$. Differentiating the equation of state gives

$$\frac{dP}{dT}=-\frac{aP+b'P^3}{at+3(b+b't)P^2+5cP^4}.$$

Since $dS/dT=-(aP+b'P^3)\,dP/dT$, the same combination appears squared in $C$. At $t=0$, after division by $P^2$,

$$C(T_0)=\frac{T_0(a+b'P^2)^2}{3b+5cP^2}.$$

The polarization no longer cancels, so in general there is no common point. To first order in $P^2$ the value changes by the fraction $2b'P^2/a-5cP^2/(3b)$. This vanishes as $E\to0$. The zero-field jump stays at $T_0a^2/(2b)$, because the added terms vanish with $P$ as $T_0$ is approached from below. The ratio $2/3$ therefore survives as a weak-field limit.

For the plate, hold $a$ and $b$ at $T_0$ fixed. Assume that $cP^2/b=0.10$ at 50 µC/cm², and separately that $b'/b=10^{-3}$ per kelvin near $T_0$. At 0.01 MV/cm the sextic term alone moves $C(T_0)$ by −0.45 % and the drift alone by +3.2 %, relative to (5). At 0.001 MV/cm the shifts are −0.10 % and +0.69 %.

The share 0.10 is only an assumption, and a real crystal can have a much larger one. With $cP^2/b=1$ at 50 µC/cm², $b'=0$, and $b$ halved so that the 300 K polarization is kept, the jump doubles to 0.284 J/(K cm³) and $C(T_0)/\Delta C$ is 0.657, 0.646 and 0.623 for the three fields in rising order.

At a tricritical point, where $b=0$ at $T_0$, the result fails altogether. Taking $b'=0$ as well for simplicity, $P=(E/c)^{1/5}$ and $C(T_0)=T_0a^2/(5cP^2)$, which grows as $E^{-2/5}$ when the field is reduced.

## Variation 2: Gaussian fluctuations

*Let the polarization fluctuate about its mean. How far does the crossing blur, to leading order?*

A fluctuation of wavevector $\mathbf k$, at angle $\theta$ to the polar axis, has stiffness $r+gk^2+D\cos^2\theta$. Here $g$ is the gradient coefficient, taken as isotropic. The term in $D=4\pi/\varepsilon_b$ is the cost of the depolarizing field, with $\varepsilon_b$ the background permittivity. Write $X=gk^2+D\cos^2\theta$. The added free energy density is

$$F=\frac{k_BT}{2}\int\!\frac{d^3k}{(2\pi)^3}\ln(r+X),$$

apart from terms that do not contain $r$. To this order it may be evaluated at the mean-field $P$, where $G$ is stationary. Hold the prefactor $T$ at $T_0$, and let primes on $r$ and $P$ denote temperature derivatives. Then

$$-T_0F''=\frac{k_BT_0^2}{2}\left[r'^2I_2-r''I_1\right],\qquad I_n=\int\!\frac{d^3k}{(2\pi)^3}\frac1{(r+X)^n}.$$

The part of $I_1$ at $r=0$ belongs to a term in $F$ proportional to $r=at+3bP^2$. Its $P^2$ part shifts $T_0$, and its $t$ part is linear in temperature, so it is absorbed. Because $dI_1/dr=-I_2$, what remains of $I_1$ is $-K$ with $K=\int_0^rI_2\,ds$.

At $T_0$, $r=3bP^2$ and $P'=-a/(3bP)$, so $r'=a+6bPP'=-a$. From $P'=-aP/r$,

$$P''=-\frac{a(P'r-Pr')}{r^2}=-\frac{a(-aP+aP)}{r^2}=0,$$

and so $r''=6bP'^2=2a^2/r$. Hence

$$C_{\rm fl}=\frac{k_BT_0^2a^2}{2}\left[I_2+\frac{2K}{r}\right].$$

For $I_2$, the radial integral is $\int_0^\infty k^2dk/(A+gk^2)^2=\pi/(4g^{3/2}\sqrt A)$ with $A=r+D\mu^2$ and $\mu=\cos\theta$. The integral over $\mu$ then gives

$$I_2=\frac{1}{8\pi g^{3/2}\sqrt D}\,\operatorname{arsinh}\sqrt{D/r}.$$

This grows logarithmically as the field, and with it $r$, goes to zero.

Take $g=aT_0\xi_0^2$ with an assumed length $\xi_0=0.40$ nm, and $\varepsilon_b=10$. Relative to the mean-field value (5), $C_{\rm fl}$ is then 15.5 %, 14.2 % and 12.9 % for the three fields in rising order. These totals should not be read as predictions. The integral runs to infinite $k$, although $\sqrt{D/g}\approx10$ nm⁻¹ is already near the zone boundary; a cutoff at one mode per formula unit lowers each total by about 3.6 percentage points. If the prefactor $T$ is also allowed to vary, the term linear in $r$ renormalises $a$ (by about 24 % with this cutoff, an effect already contained in a measured Curie constant) and adds a field-independent background. With both absorbed, the totals become 11.8 %, 10.5 % and 9.0 %. The differences between fields are much less sensitive to these two changes: with both, the spread goes from 2.5 % to 2.8 %. The blur is the spread, 2.5 % of the biased value between 0.001 and 0.01 MV/cm, with the weakest field highest. Its size depends strongly on the assumed inputs: $\varepsilon_b=50$ in place of 10 raises it to 5.7 %, and $\xi_0=0.30$ nm in place of 0.40 nm raises it to 6.0 %. The softest fluctuations have wavevectors nearly perpendicular to the polar axis, so the permittivity that counts is the perpendicular one, which can be well above 10 in a real crystal. Higher orders are not small either: letting $P$ relax in $G+F$, which is only part of the next order, raises the totals to 20.5 %, 18.3 % and 16.1 % and the spread to 4.4 %. The 2.5 % is therefore an order of magnitude, not a prediction for lithium tantalate. The trend with field is opposite to that from the drift of $b$ assumed in Variation 1.

At zero field the same estimate gives no finite jump to compare with: $r\to0$ at $T_0$, and $I_2$ diverges. The ratio of $C(T_0)$ to a finite jump is thus a mean-field statement, and as the field goes to zero this leading-order correction grows without bound. A ratio of differences fares better. At zero field $r'=-2a$ below $T_0$ and $r'=a$ above, with $r''=0$, so at equal $r$ the fluctuation terms below $T_0$, above $T_0$ and under bias at $T_0$ stand as $4I_2:I_2:I_2+2K/r$, which tends to $4:1:3$ as $r\to0$. Measured from the branch above $T_0$, $(C_E-C_+)/(C_--C_+)$ with mean-field and fluctuation parts together is 0.673 for these inputs, close to $2/3$. The growth is only logarithmic, about 2.5 percentage points per decade of field here, so it is slow at any practical field. The main input values are collected in the numerical output below.

## Values computed for the example and the checks

```
INPUTS (rough, lithium tantalate regime)
T0 = 890 K; Curie constant = 1.50e+05 K
P at 300 K, zero field = 50.0 uC/cm2
a = 7.5294e-05 (MV/cm)/(uC/cm2)/K
b = 1.7769e-05 (MV/cm)/(uC/cm2)^3
MAIN RESULTS
zero-field jump = 0.8861 meV/(K nm^3) = 0.1420 J/(K cm^3)
biased value at T0 = 0.5908 meV/(K nm^3) = 0.0946 J/(K cm^3)
numerical ratio, 11 fields over 10 decades: 0.666667 to 0.666667
AT T0, BY FIELD
E = 0.001 MV/cm: P = 3.83 uC/cm2, width = 3.47 K, (dC/dT)/C = -9.51 %/K
E = 0.003 MV/cm: P = 5.53 uC/cm2, width = 7.21 K, (dC/dT)/C = -4.51 %/K
E = 0.010 MV/cm: P = 8.26 uC/cm2, width = 16.09 K, (dC/dT)/C = -1.96 %/K
C IN meV/(K nm^3): T-T0 in K; E = 0, then the three fields
-20 K: 0.8662  0.8389  0.8002  0.7325
-5 K: 0.8812  0.7589  0.6938  0.6421
+0 K: undefined  0.5908  0.5908  0.5908
+5 K: 0.0000  0.2380  0.4286  0.5263
+20 K: 0.0000  0.0092  0.0691  0.2888
NEGLECTED EFFECTS (assumed rough inputs)
sextic share c P^2/b at 300 K = 0.10; drift of b = 0.10 %/K
correlation length scale = 0.40 nm; background permittivity = 10
formula-unit volume = 0.053 nm^3; conductivity = 1e-06 S/cm
lattice heat capacity = 3.91 J/(K cm^3); jump/lattice = 3.63 %
E = 0.001 MV/cm: sextic -0.10 %, b drift +0.69 %, fluctuations +15.5 %, Joule 0.26 K/s
E = 0.003 MV/cm: sextic -0.20 %, b drift +1.45 %, fluctuations +14.2 %, Joule 2.30 K/s
E = 0.010 MV/cm: sextic -0.45 %, b drift +3.24 %, fluctuations +12.9 %, Joule 25.59 K/s
fluctuation spread, weakest minus strongest field = 2.54 % of the biased value
```
